# How Phase Mismatch Limits Faraday TE–TM Conversion in a Uniform Waveguide: a numerical check

```python
"""Result under test: in a uniform lossless guide with pure TE input,
TM power fraction = (kappa/Omega)^2 sin^2(Omega z),
Omega^2 = kappa^2 + D^2/4, so it never exceeds kappa^2/Omega^2.
kappa: magneto-optic coupling (rad/cm); D = beta_TE - beta_TM (rad/cm);
z: length (cm). Fields vary as exp(i beta z - i omega t).
The matrix and Maxwell calculations below do not use this formula.
"""
import numpy as np

kappa, D = 10.0, 100.0
wavelength_nm, n_tm = 1550.0, 2.2
loss_te_db, loss_tm_db = 10.0, 5.0      # rough assumed losses, dB/cm
k0 = 2 * np.pi / (wavelength_nm * 1e-7)  # rad/cm


def generator(k, d):
    return np.array([[0.5j * d, -k], [k, -0.5j * d]], dtype=complex)


def propagate(G, z):
    """Matrices exp(G z) for an array of lengths z."""
    w, V = np.linalg.eig(G)
    phases = np.exp(np.outer(np.atleast_1d(z), w))
    return np.einsum('ij,zj,jk->zik', V, phases, np.linalg.inv(V))


def formula(k, d, z):
    omega = np.sqrt(k**2 + d**2 / 4)
    return (k / omega * np.sin(omega * z))**2


z = np.linspace(0, 1, 20001)


def scanned_peak(k, d):
    return np.max(np.abs(propagate(generator(k, d), z)[:, 1, 0])**2)


# Coupled equations against the formula, including both signs of kappa
rng = np.random.default_rng(4)
for _ in range(200):
    k, d, length = rng.uniform([-40, -150, 0], [40, 150, 1])
    U = propagate(generator(k, d), length)[0]
    assert abs(abs(U[1, 0])**2 - formula(k, d, length)) < 1e-9
    assert np.allclose(U.conj().T @ U, np.eye(2), atol=1e-9)

Omega = np.sqrt(kappa**2 + D**2 / 4)
bound = kappa**2 / Omega**2
L = np.pi / (2 * Omega)
U_all = propagate(generator(kappa, D), z)
eta = np.abs(U_all[:, 1, 0])**2
assert eta.max() <= bound + 1e-10
assert abs(eta.max() - bound) < 1e-5
first = z < 2 * L
L_scan = z[first][np.argmax(eta[first])]
assert abs(L_scan - L) < 1e-4           # scan step is 5e-5 cm

# Largest change of TM power over every possible input state
P = np.diag([0.0, 1.0])
change = U_all.conj().transpose(0, 2, 1) @ P @ U_all - P
mixed_change = np.linalg.eigvalsh(change).max()
assert abs(mixed_change - np.sqrt(bound)) < 1e-5

# Half conversion becomes possible at D = 2 kappa, not above it
assert abs(scanned_peak(kappa, 2 * kappa) - 0.5) < 1e-5
assert scanned_peak(kappa, 2.1 * kappa) < 0.49


# Plane-wave Maxwell problem solved from the dielectric tensor
def index_modes(n_x, n_y, g):
    eps = np.array([[n_x**2, 1j * g], [-1j * g, n_y**2]])
    values, vectors = np.linalg.eigh(eps)
    return np.sqrt(values), vectors


def output_field(V, factors):
    """Field vectors for x-polarised input; factors has shape (z, 2)."""
    return (factors * V[0].conj()) @ V.T


n_te = n_tm + D / k0
g = (n_te + n_tm) * kappa / k0
n_eig, V = index_modes(n_te, n_tm, g)
E = output_field(V, np.exp(1j * k0 * np.outer(z, n_eig)))
field_peak = np.max(np.abs(E[:, 1])**2)
assert abs(field_peak - bound) < 1e-5
N = V @ np.diag(n_eig) @ V.conj().T
flux = np.real(E.conj() * (E @ N.T))
flux_peak = np.max(flux[:, 1] / flux.sum(axis=1))
assert abs(flux_peak / bound - 1) < 0.01  # index contrast is about 0.1 %

# With equal indices, kappa must be the Faraday rotation per length
g_iso = 2 * n_tm * kappa / k0
n_iso, V_iso = index_modes(n_tm, n_tm, g_iso)
z_rot = 0.05
E_rot = output_field(V_iso, np.exp(1j * k0 * z_rot * n_iso)[None, :])[0]
rotation = np.arctan(np.real(E_rot[1] / E_rot[0])) / z_rot
assert abs(rotation / kappa - 1) < 1e-5

# Sign of kappa reversed after each length L
phi = np.arctan(2 * kappa / D)
plus = propagate(generator(kappa, D), L)[0]
minus = propagate(generator(-kappa, D), L)[0]
state = np.array([1, 0], dtype=complex)
reversed_eta = {}
for section in range(1, 9):
    state = (plus if section % 2 else minus) @ state
    reversed_eta[section] = abs(state[1])**2
for M in (2, 4, 6, 8):
    assert abs(reversed_eta[M] - np.sin(M * phi)**2) < 1e-9
assert reversed_eta[4] > 0.5

# Unequal modal loss
alpha = np.array([loss_te_db, loss_tm_db]) * np.log(10) / 10
G_loss = generator(kappa, D) - np.diag(alpha / 2)
power = np.abs(propagate(G_loss, z)[:, :, 0])**2
share = power[:, 1] / power.sum(axis=1)
loss_peak = power[:, 1].max()
assert loss_peak < bound
assert share.max() > bound

# Plane-wave slab in air with all internal reflections. Guide facets that
# reflect TE and TM unequally can raise TM power / input above the bound.
z_fine = np.linspace(0, 2 * L, 60001)
ph = np.exp(1j * k0 * np.outer(z_fine, n_eig))
slab = 4 * n_eig * ph / ((n_eig + 1)**2 - (n_eig - 1)**2 * ph**2)
T = np.abs(output_field(V, slab))**2
facet_peak = T[:, 1].max()
facet_share = np.max(T[:, 1] / T.sum(axis=1))
assert facet_peak <= bound + 1e-9
assert facet_share > bound

matched = np.abs(propagate(generator(kappa, 0), L)[0, 1, 0])**2
double_length = np.abs(propagate(generator(kappa, D), 2 * L)[0, 1, 0])**2
assert double_length < 1e-12


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Coupling kappa", kappa, "rad/cm", 1)
show("Full mismatch D", D, "rad/cm", 1)
show("Vacuum wavelength", wavelength_nm, "nm", 0)
show("TM index (rough)", n_tm, "(no unit)", 2)
show("Vacuum wavenumber k0", k0, "rad/cm", 1)
show("Index mismatch", 1e3 * D / k0, "x 1e-3", 3)
show("Gyrotropy g", 1e3 * g, "x 1e-3", 3)
show("Faraday rotation from Maxwell, D=0", rotation, "rad/cm", 4)
show("Same rotation", np.degrees(rotation), "deg/cm", 1)
show("Omega", Omega, "rad/cm", 3)
show("Omega squared", Omega**2, "rad^2/cm^2", 1)
show("Length of first peak L", L * 1e4, "um", 1)
show("Upper bound from formula", 100 * bound, "percent", 4)
show("Inverse of bound", 1 / bound, "(no unit)", 3)
show("Peak from matrix scan", 100 * eta.max(), "percent", 4)
show("Peak from Maxwell, field squared", 100 * field_peak, "percent", 4)
show("Peak from Maxwell, energy flux", 100 * flux_peak, "percent", 4)
show("Peak if 100 rad/cm is half difference",
     100 * scanned_peak(kappa, 2 * D), "percent", 3)
show("Largest power change, mixed input", 100 * mixed_change, "percent", 2)
show("Conversion at L if D=0", 100 * matched, "percent", 2)
show("Length for 50 percent if D=0", np.pi / (4 * kappa) * 1e4, "um", 1)
show("Largest D allowing 50 percent", 2 * kappa, "rad/cm", 1)
show("Index mismatch at that D", 1e3 * 2 * kappa / k0, "x 1e-3", 3)
show("Angle phi", np.degrees(phi), "deg", 2)
for M in (2, 4, 8):
    show(f"Sign-reversed guide, {M} sections",
         100 * reversed_eta[M], "percent", 2)
show("Length of 4 sections", 4 * L * 1e4, "um", 1)
for factor in (0.9, 1.1):
    show(f"Peak with D times {factor}",
         100 * scanned_peak(kappa, factor * D), "percent", 2)
    show(f"Peak with kappa times {factor}",
         100 * scanned_peak(factor * kappa, D), "percent", 2)
show("TE loss (rough)", loss_te_db, "dB/cm", 1)
show("TM loss (rough)", loss_tm_db, "dB/cm", 1)
show("Lossy guide, peak TM power / input", 100 * loss_peak, "percent", 3)
show("Lossy guide, peak TM share in first beat",
     100 * share[first].max(), "percent", 3)
show("Lossy guide, peak TM share within 1 cm",
     100 * share.max(), "percent", 2)
show("Plane-wave slab, peak TM power / input", 100 * facet_peak, "percent", 3)
show("Plane-wave slab, peak TM share of transmitted",
     100 * facet_share, "percent", 3)
print("checks complete")
```

Output:

```
Coupling kappa: 10.0 rad/cm
Full mismatch D: 100.0 rad/cm
Vacuum wavelength: 1550 nm
TM index (rough): 2.20 (no unit)
Vacuum wavenumber k0: 40536.7 rad/cm
Index mismatch: 2.467 x 1e-3
Gyrotropy g: 1.086 x 1e-3
Faraday rotation from Maxwell, D=0: 10.0000 rad/cm
Same rotation: 573.0 deg/cm
Omega: 50.990 rad/cm
Omega squared: 2600.0 rad^2/cm^2
Length of first peak L: 308.1 um
Upper bound from formula: 3.8462 percent
Inverse of bound: 26.000 (no unit)
Peak from matrix scan: 3.8462 percent
Peak from Maxwell, field squared: 3.8462 percent
Peak from Maxwell, energy flux: 3.8440 percent
Peak if 100 rad/cm is half difference: 0.990 percent
Largest power change, mixed input: 19.61 percent
Conversion at L if D=0: 9.19 percent
Length for 50 percent if D=0: 785.4 um
Largest D allowing 50 percent: 20.0 rad/cm
Index mismatch at that D: 0.493 x 1e-3
Angle phi: 11.31 deg
Sign-reversed guide, 2 sections: 14.79 percent
Sign-reversed guide, 4 sections: 50.42 percent
Sign-reversed guide, 8 sections: 99.99 percent
Length of 4 sections: 1232.2 um
Peak with D times 0.9: 4.71 percent
Peak with kappa times 0.9: 3.14 percent
Peak with D times 1.1: 3.20 percent
Peak with kappa times 1.1: 4.62 percent
TE loss (rough): 10.0 dB/cm
TM loss (rough): 5.0 dB/cm
Lossy guide, peak TM power / input: 3.648 percent
Lossy guide, peak TM share in first beat: 3.913 percent
Lossy guide, peak TM share within 1 cm: 6.95 percent
Plane-wave slab, peak TM power / input: 3.846 percent
Plane-wave slab, peak TM share of transmitted: 4.152 percent
checks complete
```
